\section*{Why PBE Overbinds N2 and How Much Exact Exchange Corrects It}

\section{What scaling fixes}

Stretch all lengths in an $N$-electron wavefunction by a common factor. The kinetic energy scales as an inverse length squared and the electron repulsion as an inverse length. A change of interaction strength can therefore be traded for a change of length scale, and this fixes how exchange and correlation depend on the coupling.

Let $\lambda$ multiply the electron repulsion $V_{ee}$, and define
\begin{equation}
F_\lambda[n]=\min_{\Psi\to n}\langle\Psi|T+\lambda V_{ee}|\Psi\rangle ,
\label{F}
\end{equation}
where the minimum runs over antisymmetric wavefunctions with density $n$. Write $n_\gamma(\mathbf r)=\gamma^3n(\gamma\mathbf r)$ for the density compressed by $\gamma$. If $\Phi$ has density $n_{1/\lambda}$, then $\Psi(\mathbf r_1,\dots)=\lambda^{3N/2}\Phi(\lambda\mathbf r_1,\dots)$ has density $n$, and
\begin{equation}
\langle T+\lambda V_{ee}\rangle_\Psi
=\lambda^2\langle T\rangle_\Phi+\lambda\cdot\lambda\langle V_{ee}\rangle_\Phi
=\lambda^2\langle T+V_{ee}\rangle_\Phi .
\end{equation}
The map between $\Phi$ and $\Psi$ is one to one, so the minima correspond: $F_\lambda[n]=\lambda^2F_1[n_{1/\lambda}]$.

Now split
\begin{equation}
F_\lambda[n]=T_s[n]+\lambda\,(U[n]+E_x[n])+E_c^\lambda[n],
\label{split}
\end{equation}
with $T_s=F_0$ the non-interacting kinetic energy, $U$ the Hartree energy, and $E_x$ the exchange energy of the non-interacting determinant. Since $T_s[n_{1/\lambda}]=\lambda^{-2}T_s[n]$ and $(U+E_x)[n_{1/\lambda}]=\lambda^{-1}(U+E_x)[n]$, the first two terms of (\ref{split}) obey the scaling law by themselves. The remainder must obey it too:
\begin{equation}
E_c^\lambda[n]=\lambda^2E_c[n_{1/\lambda}] .
\label{cscale}
\end{equation}
The numerical check tests the underlying homogeneity on two electrons in a harmonic well. The relative-motion energy at coupling $0.5$ and frequency $0.5$ is $1.01447$ hartree, both directly and as $0.5^2$ times the energy at coupling 1 and frequency 2.

\section{The adiabatic connection}

Let $\Psi_\lambda$ be the minimizer in (\ref{F}). I assume that it changes smoothly with $\lambda$. Its first-order change at fixed density does not alter the minimum, so only the explicit $\lambda$ contributes to the derivative: $dF_\lambda/d\lambda=\langle V_{ee}\rangle_{\Psi_\lambda}$. Integration from 0 to 1 gives
\begin{equation}
E_{xc}=F_1-T_s-U=\int_0^1W_\lambda\,d\lambda,\qquad
W_\lambda=\langle V_{ee}\rangle_{\Psi_\lambda}-U .
\label{ac}
\end{equation}
Differentiating (\ref{split}) gives the same integrand in two parts,
\begin{equation}
W_\lambda=E_x+\frac{dE_c^\lambda}{d\lambda}.
\label{parts}
\end{equation}
Exchange is a constant in $\lambda$. For a system with a non-degenerate non-interacting ground state, $E_c^\lambda$ begins at order $\lambda^2$, so the correlation part vanishes at $\lambda=0$ and $W_0=E_x$. An approximate functional's error at $\lambda=0$ is therefore purely an exchange error.

For binding we need differences. Define the atomization energy at clamped nuclei, without zero-point energy, and the binding contribution of any energy term $X$:
\begin{equation}
D=2E(\mathrm N)-E(\mathrm N_2),\qquad B[X]=2X(\mathrm N)-X(\mathrm N_2).
\end{equation}
A positive $B$ favours the molecule. The N atom is treated as a spin-unrestricted quartet and N$_2$ as a restricted singlet, with bond length $1.10$ \AA.

\section{First contribution: where the hole sits}

The quantity $W_\lambda$ is the interaction of each electron with its exchange-correlation hole, the depletion of the other electrons around it. A bond between equal atoms shows how the hole changes with coupling.

\subsection{A two-site bond}

Take two electrons in a singlet on sites $L$ and $R$, with hopping $t$ and on-site repulsion $\lambda U_0$. Symmetry keeps one electron on each site on average, so the density stays fixed without any $\lambda$-dependent potential. The even singlet states are
\begin{equation}
|i\rangle=\tfrac1{\sqrt2}(|LL\rangle+|RR\rangle),\qquad
|c\rangle=\tfrac1{\sqrt2}(|L{\uparrow}R{\downarrow}\rangle+|R{\uparrow}L{\downarrow}\rangle).
\end{equation}
Each component of $|i\rangle$ connects to both components of $|c\rangle$ with amplitude $-t$. The off-diagonal element is $\tfrac12\cdot4\cdot(-t)=-2t$, and
\begin{equation}
H_\lambda=\begin{pmatrix}\lambda U_0&-2t\\-2t&0\end{pmatrix},\qquad
E_\lambda=\tfrac12\left(\lambda U_0-\sqrt{\lambda^2U_0^2+16t^2}\right).
\end{equation}
Let $P_\lambda$ be the probability that both electrons share a site. Then $\langle V_{ee}\rangle_\lambda=U_0P_\lambda=dE_\lambda/d\lambda$, so
\begin{equation}
P_\lambda=\frac12\left(1-\frac{\lambda U_0}{\sqrt{\lambda^2U_0^2+16t^2}}\right).
\end{equation}
The Hartree energy is $\tfrac12U_0(1^2+1^2)=U_0$. Hence
\begin{equation}
W_\lambda=U_0P_\lambda-U_0
=-\frac{U_0}{2}\left(1+\frac{\lambda U_0}{\sqrt{\lambda^2U_0^2+16t^2}}\right).
\label{dimer}
\end{equation}

To read off the hole, find one electron on $L$. The other is on $L$ with probability $P_\lambda$ and on $R$ with probability $1-P_\lambda$. Subtracting the mean density of one per site leaves a hole $P_\lambda-1$ on $L$ and $-P_\lambda$ on $R$. They sum to $-1$, as they must. The missing charge on the electron's own site is $1-P_\lambda$, and (\ref{dimer}) says $W_\lambda=-U_0(1-P_\lambda)$: more hole at home means a lower energy.

For $t=1$ and $U_0=4$, the own-site share of the hole is $0.50$ at $\lambda=0$, $0.72$ at $\lambda=0.5$ and $0.85$ at $\lambda=1$. The integrand falls from $-2.00$ to $-3.41$, and its integral is $-2.83$. Exchange supplies $-2.00$ of this and correlation $-0.83$. This correlation keeps the two electrons on opposite sites and is called left-right correlation. For $\lambda U_0\ll4t$ it is weak and the hole stays evenly shared; for $\lambda U_0\gg4t$ the hole sits almost entirely on the electron's own site, and entirely so only in the limit.

\subsection{What a GGA does with it}

The same delocalized exchange hole appears in a real electron-pair bond. For two electrons in one orbital $\phi$, with $n=2|\phi|^2$, exchange removes only the electron's own contribution to the density. The exchange hole is $-|\phi(\mathbf r')|^2=-n(\mathbf r')/2$, wherever the reference electron is. It covers both atoms.

A generalized gradient approximation (GGA) knows only the density and its gradient at the reference point. Its exchange energy corresponds to a hole centred near the electron, with an extent set by the local density. In an atom the true exchange hole is also confined to that atom. In a bond it is not, and the GGA hole is too compact for $\lambda=0$. It resembles the hole that left-right correlation produces at larger $\lambda$. This suggests that GGA exchange should bind too strongly and that GGA correlation, which is local as well, should miss part of the left-right correlation. The argument suggests signs only and says nothing about size: in a short bond whose atoms overlap strongly, a hole covering both atoms need not be much wider than an atomic one, and the exchange excess can be small. The two signs can be checked for N$_2$; the identification of the two errors with a single mechanism remains an interpretation.

\section{Second contribution: the exchange error in N$_2$}

Using self-consistent PBE orbitals in the def2-TZVPP basis, the two exchange energies contribute
\begin{equation}
B[E_x^{\mathrm{PBE}}]=36.6,\qquad
B[E_x^{\mathrm{exact}}]=-38.3\ \text{kcal/mol}.
\end{equation}
Here ``exact'' refers to the exchange expression evaluated with these orbitals. The two contributions differ even in sign. Each depends on the basis by more than 1 kcal/mol (in cc-pVQZ they are $38.0$ and $-37.0$), while their difference moves by only $0.1$. The exchange excess of PBE is
\begin{equation}
\Delta_x=B[E_x^{\mathrm{PBE}}]-B[E_x^{\mathrm{exact}}]=74.9\ \text{kcal/mol}.
\label{dx}
\end{equation}
By (\ref{parts}) this is the PBE error of $B[W_\lambda]$ at $\lambda=0$. Taken alone, it would make PBE overbind by far more than it does.

\section{Third contribution: the correlation error}

\subsection{The reference}

To weigh correlation we need a reference for $D$. It is a composite of three computed parts:
\begin{equation}
D_{\mathrm{ref}}=114.93+102.19+9.80=226.92\ \text{kcal/mol}.
\label{ref}
\end{equation}
The first is Hartree--Fock in cc-pVQZ. The second is the frozen-core CCSD(T) correlation contribution in cc-pVTZ. The third is an MP2 estimate of what that basis misses. It assumes that the error of the MP2 correlation binding falls as $X^{-3}$ with the cardinal number $X$ of the basis. Writing $B_X=B_\infty-cX^{-3}$ for $X=3,4$ and eliminating $c$ gives $B_\infty=(64B_4-27B_3)/37$, and the correction is $B_\infty-B_3$. The law is assumed here, and it does not hold down to small bases: applied to $X=2,3$, the MP2 step of $10.6$ kcal/mol quoted below would leave a correction of only $\tfrac{8}{19}\cdot10.6=4.5$. Applied to $X=4,5$ it gives $10.6$ to $10.8$, about 1 kcal/mol more than $9.80$. In cc-pVQZ the molecule is computed with density fitting and the atom without; treating both alike gives $9.9$. The decimals of $9.80$ should therefore not be trusted.

This borrows the basis dependence of MP2 for CCSD(T). From cc-pVDZ to cc-pVTZ the correlation binding grows by $10.6$ kcal/mol in MP2 and by $10.0$ in CCSD(T), so the transfer is reasonable at the level of about 1 kcal/mol for that step. The reference leaves out the remaining basis error of Hartree--Fock (the binding grows by $0.15$ kcal/mol from cc-pVQZ to cc-pV5Z), core correlation, relativity and excitations beyond (T). It is neither exact nor an experimental value.

\subsection{The deficit}

The reference correlation binding is $102.19+9.80=111.99$ kcal/mol, whereas PBE correlation gives $58.98$. The deficit is
\begin{equation}
\Delta_c=111.99-58.98=53.0\ \text{kcal/mol}.
\label{dc}
\end{equation}

How much correlation binding comes from electrons distributing themselves among bonding and antibonding orbitals? A CASSCF calculation with the six $2p$ electrons in the six orbitals built from $2p$ answers this approximately. For the quartet atom, the corresponding space of three parallel spins in three orbitals has a single determinant, so it gives no correlation energy. The whole lowering in N$_2$, $85.6$ kcal/mol relative to Hartree--Fock in cc-pVTZ, therefore counts toward binding measured from restricted open-shell atoms. The reference correlation binding is measured from spin-unrestricted atoms, which lie lower by $4.2$ kcal/mol for two atoms in cc-pVTZ; the active-space atoms keep the higher restricted energy, so relative to the spin-unrestricted Hartree--Fock binding the active space adds $85.6+4.2=89.8$. The CASSCF lowering in N$_2$ alone is about three quarters of the reference correlation binding, and the gain on this common footing is about four fifths. The active space also captures some short-range correlation, so this is not a clean measure of left-right correlation. It does show that correlation within these six orbitals alone exceeds the whole PBE correlation binding of $59.0$; how much of it is left-right correlation is not determined here.

\section{Weighing the contributions}

The correlation in (\ref{dc}) is measured from Hartree--Fock, whereas (\ref{dx}) uses PBE orbitals. One more term connects them. Let $D_{\mathrm{HF}}[\mathrm{PBE}]$ be the atomization energy from the Hartree--Fock energy expression evaluated with PBE orbitals. Removing PBE exchange and correlation from $D_{\mathrm{PBE}}$ and adding exact exchange gives
\begin{equation}
D_{\mathrm{HF}}[\mathrm{PBE}]=243.28-36.60-58.98-38.29=109.41\ \text{kcal/mol}.
\end{equation}
The self-consistent Hartree--Fock value is $114.93$, so the orbital term is $\Delta_{\mathrm{orb}}=5.5$ kcal/mol. It also absorbs the difference between the two basis sets.

Now write $D_{\mathrm{PBE}}=D_{\mathrm{HF}}[\mathrm{PBE}]+\Delta_x+B[E_c^{\mathrm{PBE}}]$ and $D_{\mathrm{ref}}=D_{\mathrm{HF}}+B[E_c^{\mathrm{ref}}]$. Subtraction gives
\begin{equation}
D_{\mathrm{PBE}}-D_{\mathrm{ref}}
=\Delta_x-\Delta_c-\Delta_{\mathrm{orb}}
=74.9-53.0-5.5=16.4\ \text{kcal/mol}.
\label{budget}
\end{equation}
PBE overbinds N$_2$ because its exchange excess outweighs its correlation deficit. The error of $16.4$ is what remains of two much larger errors of opposite sign.

Replacing all PBE exchange by exact exchange at fixed PBE orbitals removes $\Delta_x$ from (\ref{budget}) and leaves $-\Delta_c-\Delta_{\mathrm{orb}}=-58.5$ kcal/mol. The self-consistent calculation gives $D=173.1$ kcal/mol, an error of $-53.8$ relative to the reference. Orbital relaxation has thus recovered $4.7$, most of $\Delta_{\mathrm{orb}}$, and the error is close to $-\Delta_c=-53.0$. The better exchange energy gives the worse total, because it removes the error that had been compensating for the correlation.

The balance need not tip the same way elsewhere. For H$_2$ at $0.74$ \AA, PBE in def2-TZVPP gives $D=104.7$ kcal/mol. Full configuration interaction in cc-pVTZ, combined with the exact energy of the H atom, gives a lower bound of $108.1$, since a finite basis can only raise the molecular energy. At this level PBE underbinds H$_2$; in def2-QZVPP its value is $104.6$. The exchange excess of this two-electron bond is only about 1 kcal/mol, although its exchange hole covers both atoms. ``GGA overbinds'' is thus a statement about particular molecules, here N$_2$, and not a theorem.

\section{The far end of the connection}

If the local hole suits strong left-right correlation better than it suits exchange, the PBE integrand should be better at $\lambda=1$ than at $\lambda=0$. Equation (\ref{cscale}) supplies the PBE value there: differentiate $\lambda^2E_c^{\mathrm{PBE}}[n_{1/\lambda}]$ at $\lambda=1$ and add $E_x^{\mathrm{PBE}}$. On the CCSD/cc-pVTZ densities this gives $B[W_1]=126.1$ kcal/mol. The CCSD repulsion energy minus the Hartree energy gives $89.7$. The repulsion is obtained by subtracting the one-electron terms, evaluated with the unrelaxed frozen-core CCSD density matrix, from the total energy; since CCSD is not variational, this value is itself approximate.

The discrepancy of $36.4$ is about half the error at $\lambda=0$, but it is not small. Nor is it converged in the basis: in cc-pVDZ the two values are $123.1$ and $71.9$, a discrepancy of $51.2$, so one basis step lowers it by $15$ kcal/mol. Part of it may belong to CCSD. In the correlation energy, triples add $102.19-93.39=8.8$ kcal/mol to the binding and the basis correction adds $9.8$, together $18.6$. If $E_c^\lambda$ were proportional to $\lambda^2$, its derivative at $\lambda=1$ would be $2E_c$, and the CCSD endpoint would lack about $37$ kcal/mol. The closeness to $36.4$ should not be taken as an explanation, because the quadratic law is only a weak-coupling estimate. For PBE the factor can be taken on one density. On the PBE density $B[W_1]=138.2$ kcal/mol, so the rise from $\lambda=0$ to $1$ is $(138.2-36.6)/59.0\approx1.7$ times the correlation binding, not 2. The value $126.1$ belongs to the CCSD density, lies $12$ kcal/mol lower, and should not be combined with $36.6$. No such factor is available for CCSD, since exact exchange on the CCSD density was not computed. The PBE factor describes the correlation energy as a whole and need not apply to the missing parts. Triples enter at higher order in the coupling, so their contribution rises more steeply with $\lambda$ and their factor can exceed 2. How much the CCSD endpoint lacks is therefore not determined here.

A second argument points the same way. At a common density, the total energy error is the exchange-correlation error, which by (\ref{ac}) is the average of the integrand error over $\lambda$. Apart from the effect of the PBE density error, that average is $16.4$ kcal/mol. A curve falling steadily from $74.9$ to $36.4$ could not average less than $36.4$. Either the error curve is not monotonic or the CCSD endpoint binds too little. These data support a smaller PBE error at full coupling; they do not show that it vanishes.

\section{Mixing the two exchanges}

Since the errors at the two ends of the exchange replacement have opposite signs, consider the global hybrid
\begin{equation}
E_{xc}(a)=E_x^{\mathrm{PBE}}+a\left(E_x^{\mathrm{exact}}-E_x^{\mathrm{PBE}}\right)+E_c^{\mathrm{PBE}} .
\label{hyb}
\end{equation}

\subsection{Slope and curvature}

For each species, $E(a)$ is the minimum over orbitals of an expression linear in $a$. At the minimum the first-order change of the orbitals costs nothing, so
\begin{equation}
\frac{dE}{da}=E_x^{\mathrm{exact}}-E_x^{\mathrm{PBE}},\qquad
\left.\frac{dD}{da}\right|_{0}=B[E_x^{\mathrm{exact}}]-B[E_x^{\mathrm{PBE}}]=-\Delta_x .
\label{slope}
\end{equation}
The predicted slope is $-74.9$ kcal/mol per unit $a$. A finite difference between self-consistent calculations at $a=0$ and $0.02$ gives $-74.8$.

With frozen orbitals $D(a)$ would be a straight line ending at $243.3-74.9=168.4$ kcal/mol. The self-consistent endpoint, $173.1$, lies $4.7$ higher. Relaxation can only lower each energy below its frozen-orbital line; $D$ rises because N$_2$ gains more than two N atoms. If the deviation is represented by a quadratic term,
\begin{equation}
D(a)\approx243.28-74.90\,a+4.74\,a^2\ \text{kcal/mol},
\label{quad}
\end{equation}
then $a=0.25$ gives $243.28-18.73+0.30=224.85$. The direct calculation gives $224.86$, so the curve is well described by this form there.

\subsection{The zero crossing}

Ignoring curvature, the error vanishes at
\begin{equation}
a_{\mathrm{lin}}=\frac{D_{\mathrm{PBE}}-D_{\mathrm{ref}}}{\Delta_x}
=\frac{16.36}{74.90}=0.218 .
\end{equation}
The quadratic term raises this by about $(4.74/74.90)\,a^2=0.003$. Solving with self-consistent calculations gives
\begin{equation}
a^*\approx0.22 ,
\end{equation}
where the search stops at $a=0.2217$ with a residual below $0.01$ kcal/mol relative to the reference; this measures the convergence of the search, not the accuracy of $a^*$. At $a=0.25$ the hybrid already underbinds slightly, by $2.1$ kcal/mol.

The second decimal of $a^*$ deserves caution. Raising $D_{\mathrm{ref}}$ by 1 kcal/mol lowers $a^*$ by $1/74.9=0.013$. Taking Hartree--Fock in cc-pV5Z and the MP2 extrapolation from $X=4,5$ raises $D_{\mathrm{ref}}$ by about that much and puts $a^*$ near $0.21$. PBE in cc-pVQZ binds $0.6$ kcal/mol more than in def2-TZVPP, which would raise $a^*$ by $0.008$. Omitting the basis correction of $9.8$ kcal/mol from the reference would move the crossing to $0.22+9.8/74.9=0.35$ on the straight line, and to about $0.36$ with the curvature of (\ref{quad}). An unconverged reference can thus change the answer far more than the curvature of the hybrid curve or the PBE basis change does.

\section{What the fraction measures}

Suppose the PBE integrand were right at $\lambda=1$ and wrong at $\lambda=0$ by its exchange error, with a power law between:
\begin{equation}
W_\lambda^{\mathrm{model}}=W_\lambda^{\mathrm{PBE}}
+\left(E_x^{\mathrm{exact}}-E_x^{\mathrm{PBE}}\right)(1-\lambda)^{m-1},\qquad m>1 .
\end{equation}
Substituting $s=1-\lambda$,
\begin{equation}
\int_0^1(1-\lambda)^{m-1}d\lambda=\int_0^1s^{m-1}ds=\frac1m ,
\end{equation}
so the model reproduces (\ref{hyb}) with $a=1/m$. The fraction measures how long the exchange-like error survives as the interaction is switched on. For $m\to1$ it persists over almost the whole range and the fraction approaches full exact exchange; for $m\to\infty$ it disappears at once and the GGA needs no correction. The crossing for N$_2$ corresponds to $m\approx4.5$ (the program prints this power as $n$). The endpoint comparison does not establish the assumption at $\lambda=1$, so this is a reading of $a^*$, not a derivation of it.

The two-site bond shows why one fraction cannot be expected to serve every bond. In (\ref{dimer}) the correlation part reaches half its strong-coupling limit when $\lambda U_0/\sqrt{\lambda^2U_0^2+16t^2}=\tfrac12$. Squaring gives $4\lambda^2U_0^2=\lambda^2U_0^2+16t^2$, or
\begin{equation}
\lambda_{1/2}=\frac{4t}{\sqrt3\,U_0}.
\end{equation}
Stretching a bond reduces $t$, so the hole localizes at smaller $\lambda$. If the GGA error follows the delocalized part of the hole, which the model itself does not establish, a hybrid would then need less exact exchange. A fraction fitted to N$_2$ near its equilibrium length carries no guarantee for a stretched bond, and none for another molecule, where exchange excess and correlation deficit may balance differently.

\section*{Computed values}
\begin{verbatim}
N2 bond length: 1.10 angstrom
Dimer hopping t: 1.00 (energy unit)
Dimer repulsion U: 4.00 (energy unit)
Dimer W at lambda=0.0: -2.0000 (energy unit)
Dimer hole on own site, lambda=0.0: 0.5000 electron
Dimer W at lambda=0.5: -2.8944 (energy unit)
Dimer hole on own site, lambda=0.5: 0.7236 electron
Dimer W at lambda=1.0: -3.4142 (energy unit)
Dimer hole on own site, lambda=1.0: 0.8536 electron
Dimer E_xc from integral: -2.8284 (energy unit)
Well energy, coupling 0.5, direct: 1.01447 hartree
Well energy, coupling 0.5, scaled: 1.01447 hartree
D HF/cc-pVQZ: 114.93 kcal/mol
CCSD(T)/cc-pVTZ correlation binding: 102.19 kcal/mol
CCSD/cc-pVTZ correlation binding: 93.39 kcal/mol
MP2 correction, TZ to basis limit: 9.80 kcal/mol
DZ to TZ step, CCSD(T) correlation: 9.98 kcal/mol
DZ to TZ step, MP2 correlation: 10.63 kcal/mol
Reference correlation binding: 111.99 kcal/mol
Reference D: 226.92 kcal/mol
CASSCF(6,6) gain over HF in N2: 85.59 kcal/mol
B[E_x] PBE: 36.60 kcal/mol
B[E_x] exact, PBE orbitals: -38.29 kcal/mol
Exchange excess of PBE (lambda=0 error): 74.90 kcal/mol
B[E_c] PBE: 58.98 kcal/mol
Correlation deficit of PBE: 53.01 kcal/mol
Orbital term: 5.53 kcal/mol
B[W] at lambda=1, PBE on CCSD density: 126.10 kcal/mol
B[W] at lambda=1, CCSD/cc-pVTZ: 89.71 kcal/mol
PBE error at lambda=1 against CCSD: 36.39 kcal/mol
Slope dD/da near a=0, self-consistent: -74.80 kcal/mol
D at a=0 (PBE): 243.28 kcal/mol
Error at a=0: 16.36 kcal/mol
D at a=0.25: 224.86 kcal/mol
Error at a=0.25: -2.05 kcal/mol
D at a=1 (exact exchange + PBE correlation): 173.12 kcal/mol
Error at a=1: -53.80 kcal/mol
Straight-line D at a=1: 168.38 kcal/mol
Linear estimate of a*: 0.2185 (fraction)
Self-consistent a*: 0.2217 (fraction)
Residual error at a*: 0.0035 kcal/mol
Model power n = 1/a*: 4.51 (number)
Shift of a* if reference D rises by 1 kcal/mol: -0.0134 (fraction)
D PBE/cc-pVQZ: 243.85 kcal/mol
Estimated shift of a* from PBE basis change: 0.0076 (fraction)
H2 bond length: 0.74 angstrom
H2 D, PBE: 104.70 kcal/mol
H2 D, lower bound from full CI: 108.14 kcal/mol
\end{verbatim}
